# Separating work-function difference, interface charge and bulk charge in silicon dioxide

## Problem

Eight capacitors with an aluminium gate, silicon dioxide and p-type silicon differ only in oxide thickness \(t\). Their flatband voltages \(V\), the gate voltages at which the silicon bands are flat up to the interface, are synthetic data with independent random errors of zero mean and standard deviation \(s=5\) mV. The thicknesses are taken as known.

| \(t\) (nm) | \(V\) (V) |
|---|---|
| 10 | −0.9159 |
| 20 | −0.9640 |
| 30 | −1.0235 |
| 40 | −1.0862 |
| 50 | −1.1491 |
| 60 | −1.2351 |
| 70 | −1.3088 |
| 80 | −1.3934 |

Let \(W=\Phi_{\rm gate}-\Phi_{\rm Si}\) be the work-function difference, \(N\) the number per area of positive elementary charges at the Si/SiO₂ interface, and \(n\) the number density of positive charges spread uniformly through the oxide. All three are the same in every capacitor. Charge is averaged over the gate area, so the electrostatics is one-dimensional, and there are no other charges or interface dipoles. The relative permittivity of the oxide is \(\kappa=3.9\).

(a) Derive \(V(t)\).

(b) Find \(W\), \(N\) and \(n\) by least squares, using sums that can be done by hand.

(c) Find their standard errors and explain how the errors of \(N\) and \(n\) are related.

(d) What would a straight-line fit have given, and do the data reject it?

(e) Which physical assumptions carry the interpretation, and how large are the neglected effects?

The algebra uses atomic units, with \(e=1\) and \(4\pi\varepsilon_0=1\). For numbers, the Coulomb constant is restored as \(C=e^2/(4\pi\varepsilon_0)=1.43996\) eV nm. An energy in eV divided by \(e\) is the same number of volts.

## Hints

1. Measure \(z\) from the silicon towards the gate. At flatband the field in the silicon is zero, so Gauss's law can be started there.
2. A charge contributes to the voltage in proportion to its distance from the gate. What is the mean distance for a uniform density?
3. The thicknesses are symmetric about their mean. Shift the origin to the mean and subtract a constant from the square, so that the three fitting functions are orthogonal.
4. With orthogonal functions, dropping the quadratic one leaves the other two coefficients unchanged. Use this for part (d).

## Solution

### (a) The voltage law

Let \(F(z)\) be the electric field component pointing towards the gate. Gauss's law in the oxide is \(\kappa\,dF/dz=4\pi n\). The silicon field vanishes, so the interface sheet sets the starting value \(\kappa F(0^+)=4\pi N\). With \(k=4\pi/\kappa\), integration gives

\[
F(z)=k(N+nz).
\]

The potential \(\phi\) falls along the field:

\[
\phi(t)-\phi(0)=-\int_0^t F\,dz=-kNt-\frac{kn}{2}t^2 .
\]

It remains to relate this drop to the applied voltage. The electron Fermi levels are \(E_{\rm gate}=-\phi(t)-\Phi_{\rm gate}\) and \(E_{\rm Si}=-\phi(0)-\Phi_{\rm Si}\). A positive gate voltage lowers the gate's electron energy, so \(V=E_{\rm Si}-E_{\rm gate}=W+\phi(t)-\phi(0)\). Hence

\[
V(t)=W-kNt-\frac{kn}{2}t^2 .
\]

Positive charge makes the flatband voltage more negative. The interface sheet lies a distance \(t\) from the gate. The bulk holds \(nt\) charges per area at mean distance \(t/2\), which gives the factor \(t^2/2\). The ratio of the bulk term to the interface term is \(nt/(2N)\), so thin oxides are governed by \(N\) and thick ones increasingly by \(n\).

For numbers, \(k=4\pi C/\kappa=4.6398\) eV nm.

### (b) The fit

Let \(M=8\), \(\bar t=45\) nm and \(u=t-\bar t\), so that \(u=\pm5,\pm15,\pm25,\pm35\) nm. The moments are \(m_2=\langle u^2\rangle=525\) nm² and \(m_4=\langle u^4\rangle=485625\) nm⁴. Write

\[
V=a+bu+cp,\qquad p=u^2-m_2 .
\]

Odd powers of \(u\) sum to zero by symmetry, so \(\sum u=0\) and \(\sum up=\sum u^3-m_2\sum u=0\). The definition of \(m_2\) gives \(\sum p=0\). The three functions \(1,u,p\) are therefore orthogonal over the data.

Setting the derivatives of \(\sum(V-a-bu-cp)^2\) with respect to \(a,b,c\) to zero gives three separate equations:

\[
a=\frac{\sum V}{M},\qquad b=\frac{\sum uV}{\sum u^2},\qquad c=\frac{\sum pV}{\sum p^2}.
\]

The denominators are \(\sum u^2=Mm_2=4200\) nm² and

\[
\sum p^2=\sum(u^4-2m_2u^2+m_2^2)=M(m_4-m_2^2)=1\,680\,000\ {\rm nm}^4 .
\]

The voltages sum to \(-9.0760\) V. For \(\sum uV\), combine voltages with opposite \(u\):

\[
5(-0.0629)+15(-0.2116)+25(-0.3448)+35(-0.4775)=-28.821\ {\rm V\,nm}.
\]

For \(\sum pV\), the weights are \(-500,-300,100,700\) nm² and the paired voltages add:

\[
-500(-2.2353)-300(-2.2586)+100(-2.2728)+700(-2.3093)=-48.56\ {\rm V\,nm^2}.
\]

Division gives

\[
a=-1.1345\ {\rm V},\quad b=-6.8621\times10^{-3}\ {\rm V/nm},\quad c=-2.8905\times10^{-5}\ {\rm V/nm^2}.
\]

To recover the physical parameters, expand the fit in powers of \(t\):

\[
V=[a-b\bar t+c(\bar t^2-m_2)]+(b-2\bar t c)t+ct^2 .
\]

Comparison with part (a) gives

\[
n=-\frac{2c}{k},\qquad N=-\frac{b-2\bar t c}{k},\qquad W=a-b\bar t+c(\bar t^2-m_2).
\]

The bulk density is \(n=5.781\times10^{-5}/4.6398=1.246\times10^{-5}\) nm⁻³, or \(1.25\times10^{16}\) cm⁻³. For the interface charge, \(2\bar tc=-2.6014\times10^{-3}\) V/nm, so

\[
N=\frac{6.8621\times10^{-3}-2.6014\times10^{-3}}{4.6398}=9.18\times10^{-4}\ {\rm nm^{-2}},
\]

or \(9.2\times10^{10}\) cm⁻². Since \(\bar t^2-m_2=1500\) nm²,

\[
W=-1.1345+0.3088-0.0434=-0.869\ {\rm eV}.
\]

### (c) The errors

Each coefficient is a weighted sum of independent voltages. For example, \(c=\sum pV/\sum p^2\) has variance \(s^2\sum p^2/(\sum p^2)^2\). In the same way,

\[
\sigma_a^2=\frac{s^2}{M},\qquad \sigma_b^2=\frac{s^2}{Mm_2},\qquad \sigma_c^2=\frac{s^2}{M(m_4-m_2^2)} .
\]

Numerically, \(\sigma_a=1.77\) mV, \(\sigma_b=7.72\times10^{-5}\) V/nm and \(\sigma_c=3.86\times10^{-6}\) V/nm². The covariances are proportional to \(\sum u\), \(\sum p\) and \(\sum up\), so they vanish. The variances of the physical parameters follow by adding squares:

\[
\sigma_n=\frac{2\sigma_c}{k},\qquad \sigma_N=\frac{\sqrt{\sigma_b^2+4\bar t^2\sigma_c^2}}{k},
\]

\[
\sigma_W^2=\sigma_a^2+\bar t^2\sigma_b^2+(\bar t^2-m_2)^2\sigma_c^2 .
\]

The three contributions to \(\sigma_W\) are 1.8, 3.5 and 5.8 mV, giving 7.0 mV in total. The results, beside the values used to generate the data, are:

| | fit | input |
|---|---|---|
| \(W\) (eV) | −0.869 ± 0.007 | −0.867 |
| \(N\) (10¹⁰ cm⁻²) | 9.2 ± 0.8 | 10.0 |
| \(n\) (10¹⁶ cm⁻³) | 1.25 ± 0.17 | 1.00 |

The fitted \(n\) is about 1.5 standard errors too high and \(N\) about 1.1 too low. The opposite signs fit the covariance. From \(kN=-b+2\bar tc\) and \(kn=-2c\),

\[
{\rm cov}(N,n)=-\frac{4\bar t\sigma_c^2}{k^2},\qquad
\frac{{\rm cov}(N,n)}{\sigma_N\sigma_n}=-\frac{2\bar t\sigma_c}{k\sigma_N}=-0.976 .
\]

The data determine the slope at the mean thickness well, and that slope is \(-k(N+n\bar t)\). An excess in \(n\) can therefore be largely offset by a deficit in \(N\). The combination \(N+n\bar t=-b/k\) has an error of \(\sigma_b/k=1.7\times10^{9}\) cm⁻², much smaller than the error of \(N\) alone.

The thickness range matters strongly. If every thickness is multiplied by \(\lambda\) at fixed \(s\), then \(m_2\) scales as \(\lambda^2\) and \(m_4\) as \(\lambda^4\). The error of \(n\) scales as \(\lambda^{-2}\), that of \(N\) as \(\lambda^{-1}\), and that of \(W\) is unchanged. A series from 1 to 8 nm would have a hundred times the error in \(n\), about \(1.7\times10^{17}\) cm⁻³, even before tunnelling is considered. With the input density, the bulk term is 148.5 mV at 80 nm but 0.2 mV at 3 nm.

### (d) The straight line

Because \(p\) is orthogonal to \(1\) and \(u\), the best straight line is \(a+bu\) with the same \(a\) and \(b\). It would be read as

\[
N_{\rm line}=-\frac{b}{k}=1.48\times10^{11}\ {\rm cm^{-2}},\qquad
W_{\rm line}=a-b\bar t=-0.826\ {\rm eV}.
\]

For noiseless voltages \(c=-kn/2\), and the relations in part (b) give

\[
N_{\rm line}=N+n\bar t,\qquad W_{\rm line}=W+\frac{kn}{2}(\bar t^2-m_2).
\]

With the input \(n\), the biases are \(+4.5\times10^{10}\) cm⁻² and \(+34.8\) meV. The random error of \(W_{\rm line}\) is only 3.9 meV, so its small error bar conceals a shift about nine times larger. Adding the quadratic term raises the random error of \(W\) to 7.0 meV but removes this bias.

The residuals show the missing curvature. From 10 to 80 nm, those of the line are −21.6, −1.1, +8.1, +14.0, +19.7, +2.3, −2.7 and −18.7 mV: negative at both ends and positive in the middle. Let \(\chi^2\) be the sum of squared residuals divided by \(s^2\). By orthogonality, dropping \(cp\) raises it by

\[
\frac{c^2\sum p^2}{s^2}=\left(\frac{c}{\sigma_c}\right)^2=(-7.49)^2=56.1 .
\]

Thus \(\chi^2\) is 3.0 for the quadratic fit, with \(8-3=5\) degrees of freedom, and 59.2 for the line, with 6. If the line were the true law, the mean of its \(\chi^2\) would be 6. With the input \(n\) it is \(6+(kn/2\sigma_c)^2=42.2\). The data therefore reject the line, given the stated noise.

### (e) Interpretation and neglected effects

The good quadratic fit, with coefficients well above their standard errors, shows that the curve has three resolvable coefficients. It does not show where the charge sits. For example, let a sheet \(N_g\) lie at a fixed distance \(d\) from the gate in every capacitor. Its field occupies only the last length \(d\) of the path, so it adds \(-kN_gd\) to \(V\), independent of \(t\). The fit assigns this to \(W\). For \(N_g=10^{11}\) cm⁻² and \(d=1\) nm the shift is −4.6 meV. A dipole layer of fixed strength also enters the intercept.

A common thickness error is another case. If the recorded thickness is \(T=t+\delta\), substitution of \(t=T-\delta\) gives

\[
V=\left[W+kN\delta-\frac{kn\delta^2}{2}\right]-k(N-n\delta)T-\frac{kn}{2}T^2 .
\]

The curvature is unaffected. For \(\delta=0.5\) nm and the input charges, \(W\) moves by +2.3 meV and \(N\) by \(-5\times10^8\) cm⁻², both below their random errors. A random thickness error of 0.2 nm acts as voltage noise of up to 1.7 mV, reached at 80 nm.

**Lateral fluctuations.** Real charges are discrete and randomly placed, so the silicon is not flat everywhere at once. To estimate the effect, consider a charge pattern at the interface with in-plane wave number \(q\). The potential varies as \(\sinh q(t-z)\) in the oxide and decays in the silicon at the rate \(g=\sqrt{q^2+\lambda_D^{-2}}\), where \(\lambda_D=40.9\) nm is the Debye length for acceptor density \(10^{16}\) cm⁻³ at 300 K. Matching the fluxes at the interface gives the response per unit charge

\[
R(q)=\frac{4\pi}{\kappa q\coth(qt)+\kappa_{\rm Si}g},\qquad \kappa_{\rm Si}=11.7 .
\]

For independent random positions, the potential variance at depth \(h\) in the silicon is

\[
\sigma_\phi^2=N\int_0^\infty\frac{q\,dq}{2\pi}R(q)^2e^{-2gh}.
\]

At \(h=1\) nm, \(\sigma_\phi\) is 20 meV for the 10 nm oxide and 24 meV for the 80 nm one. If the fluctuation is Gaussian with mean \(\mu\), the average hole density is the doping times \(\exp(-\mu/k_BT+\sigma_\phi^2/2k_B^2T^2)\). At that depth it equals the doping when \(\mu=\sigma_\phi^2/(2k_BT)\), which is 8 and 11 meV for the two oxides (the "intercept shift scale" in the output).

This local value overstates the error in \(W\), because the fluctuation dies away with depth while the mean potential responds to the whole screening layer. To second order in the fluctuation, the averaged Poisson equation is

\[
\frac{d^2\mu}{dh^2}=\frac{1}{\lambda_D^2}\left[\mu-\frac{\sigma_\phi^2(h)}{2k_BT}\right].
\]

Define flatband on average by zero total mean charge in the silicon, so that \(d\mu/dh=0\) at the interface. The solution that vanishes deep in the silicon then has the interface value

\[
\mu(0)=\frac{1}{\lambda_D}\int_0^\infty e^{-h/\lambda_D}\,\frac{\sigma_\phi^2(h)}{2k_BT}\,dh .
\]

This adds to \(V\) and is about 1.1 meV for the 10 nm oxide and 1.8 meV for the 80 nm one, well below the statistical error of \(W\). Random positions of the bulk charges, left out here, raise the second value to about 2.0 meV. The expansion is rough, because the potential close to a single charge exceeds \(k_BT\). Keeping the full exponential in the average over random interface charges, still with linear screening, lowers the first two values to about 0.8 meV and 1.4 to 1.5 meV. These are estimates, not corrections: the acceptors are about 46 nm apart, so treating their charge as continuous over a Debye length is itself rough.

**The real case.** The input \(W\) follows from rough values for aluminium and silicon: gate work function 4.10 eV, electron affinity 4.05 eV, half-gap 0.56 eV, and a Fermi level 0.357 eV below midgap. Thus \(W=4.10-(4.05+0.56+0.357)=-0.867\) eV. An interface density near \(10^{11}\) cm⁻² is plausible for thermally grown oxide, though a well-annealed one can have less. The bulk density was chosen large enough to be resolved; a clean thermal oxide may have much less. The thicknesses suit test capacitors, not the few-nanometre gate oxides of scaled transistors. Real interfaces break the assumption that all interface charge is fixed. Traps at \(10^{10}\) cm⁻² eV⁻¹, counted from midgap to the Fermi level, hold \(3.6\times10^9\) cm⁻², about half the error of \(N\). The fit includes such charge in \(N\).

Temperature matters too: in a constant-gap model, warming by 10 K moves the silicon Fermi level towards midgap and raises \(W\) by 8 meV. The real gap also narrows on warming, which makes the shift 10 to 11 meV if the electron affinity stays fixed. Ten per cent more doping lowers \(W\) by 2.5 meV. Hole degeneracy changes the Fermi level by only about 0.005 meV for a valence-band density of states of \(2\times10^{19}\) cm⁻³. Incomplete ionization of boron acceptors matters more but is still small, raising \(W\) by 0.2 to 0.3 meV. The largest flatband field in the oxide is 0.08 MV/cm, far below the rough breakdown scale of 10 MV/cm. During a voltage sweep the field is larger. For 2 V across 10 nm, a barrier of 3.1 eV and a tunnelling mass of 0.4 electron masses, the semiclassical transmission factor is about \(e^{-93}\), so tunnelling is negligible there.

## Variation 1: equal bulk charge in every oxide

Suppose each oxide is grown separately and contains the same total number \(S\) of bulk charges per area, spread uniformly. Then \(n=S/t\) depends on thickness, and

\[
V=W-kNt-\frac{k}{2}\frac{S}{t}t^2=W-k\left(N+\frac S2\right)t .
\]

The curvature vanishes although bulk charge is present, and half of that charge is counted as interface charge. With \(N=10^{11}\) cm⁻² and \(S=4\times10^{10}\) cm⁻², the fit to noiseless voltages returns \(1.2\times10^{11}\) cm⁻². Separating the two would need other information, such as a series made by etching back one oxide.

## Variation 2: etching back a non-uniform oxide

Let one oxide have an arbitrary density \(n(z)\), and suppose etching from the gate side leaves the remaining charge unchanged. Integrating the field and exchanging the order of integration gives

\[
V=W-kNt-k\int_0^t(t-z)n(z)\,dz .
\]

In the first derivative the endpoint term vanishes, because \(t-z=0\) there:

\[
\frac{dV}{dt}=-k\left[N+\int_0^t n(z)\,dz\right],\qquad \frac{d^2V}{dt^2}=-k\,n(t).
\]

The curvature measures the density at the etched surface. For \(n(z)=3\times10^{16}e^{-z/L}\) cm⁻³ with \(L=20\) nm, the density at 40 nm is \(4.060\times10^{15}\) cm⁻³. A second difference of noiseless voltages at 38, 40 and 42 nm gives \(4.063\times10^{15}\) cm⁻³. For an exponential, a step \(\Delta=2\) nm overestimates the second derivative by the leading fraction \(\Delta^2/(12L^2)=0.08\%\), which accounts for the difference.

Noise changes the verdict. The combination \(V_1-2V_2+V_3\) has standard deviation \(\sqrt6\,s\), so the density error is \(\sqrt6\,s/(k\Delta^2)\), or about \(7\times10^{17}\) cm⁻³ for \(s=5\) mV. That is over a hundred times the density sought. Wider steps alone do not cure this. Even \(\Delta=40\) nm, the widest centred step possible at this depth, leaves a random error of 41% of the true density and a step bias of 38%. A measured profile needs many more points, combined by averaging or by a smooth model whose form is justified, or a much smaller voltage error.

The numerical output below lists the data, the fits and most of the estimates.

## Computed results

```
Inputs: kappa SiO2 3.9, Si 11.7; T 300 K
Gate work function 4.10, affinity 4.05 eV
Si gap 1.12 eV; acceptors 1e+16 cm^-3
Intrinsic density 1e+10 cm^-3
Midgap minus Fermi level 0.3572 eV
True W -0.8672 eV
True N 1.00e+11 cm^-2; true n 1.00e+16 cm^-3
C 1.43996 eV nm; k 4.6398 eV nm; noise 5.0 mV
t (nm) | clean V | data V | quad resid mV | line resid mV
  10 | -0.9159 | -0.9159 | -1.34 | -21.57
  20 | -0.9692 | -0.9640 | +1.84 | -1.05
  30 | -1.0272 | -1.0235 | -0.60 | +8.07
  40 | -1.0899 | -1.0862 | -0.46 | +13.99
  50 | -1.1571 | -1.1491 | +5.26 | +19.71
  60 | -1.2291 | -1.2351 | -6.34 | +2.33
  70 | -1.3056 | -1.3088 | +0.14 | -2.75
  80 | -1.3868 | -1.3934 | +1.51 | -18.72
Mean t 45.0 nm; m2 525.0 nm^2; m4 485625.0 nm^4
Sum u^2 4200 nm^2; sum (u^2-m2)^2 1680000 nm^4
Sum V -9.0760 V; sum uV -28.8210 V nm
Sum (u^2-m2)V -48.560 V nm^2
a -1.13450 V; b -6.862143e-03 V/nm; c -2.89048e-05 V/nm^2
Errors: a 1.77e-03 V; b 7.72e-05 V/nm; c 3.86e-06 V/nm^2
Quadratic fit W -0.8691 +- 0.0070 eV
Quadratic fit N 9.183e+10 +- 7.7e+09 cm^-2
Same N as charge 0.0147 uC/cm2
Quadratic fit n 1.246e+16 +- 1.7e+15 cm^-3
Correlation of N and n errors -0.976
Line fit W -0.8257 +- 0.0039 eV (noise only)
Line fit N 1.479e+11 cm^-2
Line fit slope -6.86214e-03 V/nm
Predicted line bias: W +34.8 meV
Predicted line bias: N +4.50e+10 cm^-2
Chi-square: quadratic 3.04 (5 degrees of freedom)
Chi-square: line 59.18 (6 degrees of freedom)
c/error -7.49; expected line chi-square 42.2
Decaying profile at 40 nm: true 4.060e+15 cm^-3
Its density from curvature 4.063e+15 cm^-3
Constant bulk number 4.0e+10: fit N 1.20e+11 cm^-2
Gate-side sheet 1e+11 cm^-2 at 1 nm: W -4.64 meV
Thickness offset 0.5 nm: W +2.31 meV, N -5.0e+08 cm^-2
Random 0.2 nm error at 80 nm: 1.67 mV
Debye length 40.9 nm
Lateral rms at 10, 80 nm: 20.4, 23.7 meV
Intercept shift scale: 8.0, 10.8 meV
Traps at 1e10 cm^-2/eV, midgap to Fermi: 3.6e+09 cm^-2
10 K warming, constant gap: W +8.1 meV
10 percent more doping: W -2.46 meV
Hole degeneracy: Fermi level shift 0.0046 meV
Largest flatband oxide field 0.0835 MV/cm
Tunnelling inputs: barrier 3.1 eV, mass 0.4 m_e
Tunnel exponent, 2 V across 10 nm: 93.0
Bulk term at 3 nm 0.209 mV; at 80 nm 148.5 mV
```
